# Amphoteric silicon in GaAs: site ratio and saturation of electron density

## Problem

Silicon in GaAs can replace gallium, where it is a donor, $\mathrm{Si_{Ga}^+}$ with density $D$, or arsenic, where it is an acceptor, $\mathrm{Si_{As}^-}$ with density $A$. The crystal is held at temperature $T$ and fixed arsenic chemical potential $\mu_{\rm As}$ long enough for silicon to exchange between the two kinds of site and for electrons and holes to equilibrate. The total silicon density is $N=D+A$.

1. Show that $A/D$ is proportional to the square of the electron density $n$, and state what this requires of the electrons.
2. Find the value that $n$ approaches as $N$ increases, and how it is approached. Treat both n-type and p-type outcomes.
3. Find what replaces these results when the electrons are degenerate.
4. Decide whether neutral $\mathrm{Si_{Ga}}$–$\mathrm{Si_{As}}$ pairs, and complexes $(\mathrm{Si_{Ga}}$–$V_{\rm Ga})^{2-}$ with gallium vacancies, change the limit.
5. Evaluate the results at 1100 K for a conduction band with Γ, L and X valleys, taking the two formation energies to be equal when the Fermi level is 0.05 eV below the conduction edge.

Energies are in eV, measured from the conduction edge at the anneal temperature, and densities are in cm⁻³. The valence edge lies at $-E_g$. Defects are dilute and, until part 4, do not interact.

## Solution

### 1. The site ratio

To make $\mathrm{Si_{Ga}^+}$, one silicon atom is taken from its reservoir, one gallium atom is given up, and one electron is released to the Fermi level $E_F$. To make $\mathrm{Si_{As}^-}$, an arsenic atom is given up and an electron is taken in. In equilibrium with GaAs, $\mu_{\rm Ga}+\mu_{\rm As}$ is fixed, so $\mu_{\rm Ga}$ equals a constant minus $\mu_{\rm As}$. With that constant absorbed into $e_D$, the formation energies are

$$E_D=e_D-\mu_{\rm Si}-\mu_{\rm As}+E_F,\qquad E_A=e_A-\mu_{\rm Si}+\mu_{\rm As}-E_F .$$

These are free energies: $e_D$ and $e_A$ include vibrational entropy, but not the entropy of choosing sites. For $\nu$ defects on $M$ sites, that choice gives the free energy

$$\Omega(\nu)=\nu E-kT\ln\frac{M!}{\nu!\,(M-\nu)!}.$$

By Stirling's formula the logarithm has derivative $\ln[(M-\nu)/\nu]$. Setting $d\Omega/d\nu=0$ gives $\nu/(M-\nu)=e^{-E/kT}$, which for $\nu\ll M$ becomes $\nu=Me^{-E/kT}$. Both sublattices have the same site density, and both ions have closed shells and hence no spin degeneracy, so the prefactors cancel:

$$\frac{A}{D}=e^{-(E_A-E_D)/kT},\qquad E_A-E_D=e_A-e_D+2\mu_{\rm As}-2E_F .$$

The silicon chemical potential has cancelled. Define $E^*$ as the Fermi level at which $E_A=E_D$:

$$E^*=\frac{e_A-e_D}{2}+\mu_{\rm As},\qquad \frac{A}{D}=e^{2(E_F-E^*)/kT}. \tag{1}$$

The factor 2 counts electrons: turning a donor ion into an acceptor ion changes its charge from $+1$ to $-1$, which takes up two electrons from the Fermi level.

If the electrons are non-degenerate, Boltzmann statistics give

$$n=N_c\,e^{E_F/kT},\qquad N_c=\sum_v N_v\,e^{-\Delta_v/kT},$$

where $N_v$ is the effective density of states of valley type $v$ and $\Delta_v$ its height above the conduction edge. Therefore $e^{E_F/kT}=n/N_c$, and (1) becomes

$$\boxed{\frac{A}{D}=\left(\frac{n}{n_0}\right)^2,\qquad n_0=N_c\,e^{E^*/kT}.} \tag{2}$$

Charge neutrality has not been used, so (2) holds whatever sets $n$, including a second dopant. It does require fixed $T$ and $\mu_{\rm As}$, because $n_0$ depends on both. For arsenic vapour made of ideal As₂ at pressure $P$, $\mu_{\rm As}$ is half the chemical potential of the molecule, so it contains $\tfrac12kT\ln P$. Hence $n_0\propto P^{1/2}$ at fixed temperature: more arsenic raises the energy cost of putting silicon on the arsenic sublattice.

### 2. The saturation density

Neutrality reads $p+D=n+A$, where $p$ is the hole density. For non-degenerate carriers $np=n_i^2$, with $n_i$ the intrinsic density at the anneal temperature. Let $r=A/D$. From $N=D+A=D(1+r)$,

$$D-A=D(1-r)=N\,\frac{1-r}{1+r}.$$

Inserting $r=n^2/n_0^2$ and $p=n_i^2/n$ gives

$$f(n)=N\,g(n),\qquad f(n)=n-\frac{n_i^2}{n},\qquad g(n)=\frac{n_0^2-n^2}{n_0^2+n^2}. \tag{3}$$

The slopes are

$$f'(n)=1+\frac{n_i^2}{n^2}>0,\qquad g'(n)=-\frac{4n_0^2\,n}{(n_0^2+n^2)^2}<0 .$$

So $f-Ng$ increases steadily, from $-\infty$ at $n\to0$ to $+\infty$ at $n\to\infty$, and there is one root.

Suppose $n_0>n_i$. At $n=n_i$ we have $f=0$ and $g>0$, so $f-Ng<0$. At $n=n_0$ we have $g=0$ and $f>0$, so $f-Ng>0$. The root lies between $n_i$ and $n_0$. Differentiating (3) with respect to $N$ gives $f'\,dn/dN=g+Ng'\,dn/dN$, or

$$\frac{dn}{dN}=\frac{g}{f'-Ng'}>0 .$$

The electron density rises with silicon content but stays below $n_0$. Since $0<f(n)<f(n_0)$, the quantity $g=f/N$ must vanish as $N\to\infty$, and $g$ vanishes at $n=n_0$. Thus

$$\boxed{n\to n_0=N_c\,e^{E^*/kT}\qquad(N\to\infty).}$$

For the approach, put $n=n_0(1-\delta)$ with $\delta\ll1$. Then $n_0^2-n^2\simeq2n_0^2\delta$ and $n_0^2+n^2\simeq2n_0^2$, so $g\simeq\delta$. Equation (3) gives $\delta\simeq f(n_0)/N$, or

$$n\simeq n_0\left[1-\frac{n_0-n_i^2/n_0}{N}\right]. \tag{4}$$

The mechanism is a feedback. Extra donors raise the Fermi level, which makes acceptors cheaper and donors dearer. Once $E_F$ has nearly reached $E^*$, the two cost nearly the same, and added silicon divides almost equally between the sublattices. Both $D$ and $A$ then grow without limit in this model, while their difference tends to $n_0-n_i^2/n_0$.

In the opposite regime, $\sqrt{n_in_0}\ll N\ll n_0$, holes are negligible even beside the small correction found below, and $r\simeq N^2/n_0^2$ is small. Then $(1-r)/(1+r)\simeq1-2r$ and

$$n\simeq N\left(1-\frac{2N^2}{n_0^2}\right),$$

so nearly every silicon atom supplies an electron. This regime needs $n_0\gg n_i$ by a wide margin. For the parameters of part 5 it spans less than one decade, and at $N=10^{18}$ cm⁻³ the formula gives $n/N=0.93$ against the full 0.955.

If $n_0<n_i$, the signs at the two ends are reversed. The root lies between $n_0$ and $n_i$, where $g<0$, so $dn/dN<0$. The electron density falls to $n_0$, the hole density rises to $n_i^2/n_0$, and the crystal is p-type. Equation (4) again gives the approach, since its derivation needs only $|\delta|\ll1$; here $\delta$ is negative, and $n$ nears $n_0$ from above. If $n_0=n_i$, then $n=n_i$ solves (3) for every $N$. In this model, therefore, adding silicon at fixed $T$ and $\mu_{\rm As}$ never switches the crystal from one type to the other. A switch needs a change of temperature or arsenic potential that carries $n_0$ through $n_i$.

### 3. Degenerate electrons

Equation (1) did not use Boltzmann statistics and still holds. With $x=(E_F-E^*)/kT$ we have $r=e^{2x}$ and $(1-r)/(1+r)=-\tanh x$, so neutrality becomes

$$n(E_F)-p(E_F)=-N\tanh\frac{E_F-E^*}{kT}.$$

The left side increases with $E_F$ and the right side decreases. The root lies between $E^*$ and the intrinsic level, where $n=p$, so the left side stays bounded as $N$ grows. The hyperbolic tangent must then vanish, giving $E_F\to E^*$ and

$$n_{\rm sat}=n(E^*)=\sum_vN_v\,F_{1/2}\!\left(\frac{E^*-\Delta_v}{kT}\right),\qquad F_{1/2}(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt t\,dt}{1+e^{t-\eta}} .$$

The square law now belongs to $e^{E_F/kT}$, not to $n$. With $\eta=E_F/kT$, the local exponent is

$$\frac{d\ln(A/D)}{d\ln n}=\frac{2}{d\ln n/d\eta}=\frac{2n}{dn/d\eta}. \tag{5}$$

Each band state contributes its occupation $\phi$ to $n$ and $\phi(1-\phi)<\phi$ to $dn/d\eta$. The exponent therefore exceeds 2, and tends to 2 when all $\phi\ll1$.

### 4. Pairs and vacancy complexes

A donor ion and an acceptor ion on neighbouring sites form a neutral pair. Mass action gives the pair density $Q=CDA$, with $C$ constant at fixed temperature. Pairs carry no charge, so (3) survives with $N$ replaced by the isolated silicon $M=D+A$, while the total is $N=M+2CDA$. If $M$ stayed finite, $N$ would stay finite too, so $M\to\infty$ as $N\to\infty$, and $n\to n_0$ as before. Near saturation $DA\simeq M^2/4$, hence $M\simeq\sqrt{2N/C}$ at large $N$. The shortfall in $n$ then decreases as $N^{-1/2}$ instead of $N^{-1}$. Pairs delay saturation without moving it.

Charged complexes do move it. The density of $V_{\rm Ga}^{3-}$ varies as $n^3$ for Boltzmann electrons, because forming it takes three electrons from the Fermi level. By mass action, the complex density $X$ is proportional to $D$ times the vacancy density. With $y=n/n_0$, write $X/D=\kappa y^3$, where $\kappa$ is the ratio at $n=n_0$. As silicon is added, $D$, $A$ and $X$ grow without limit, while the densities of carriers and isolated vacancies stay finite. Dividing the neutrality condition by $D$ leaves

$$1=y^2+2\kappa y^3. \tag{6}$$

For small $\kappa$, setting $y=1-\delta$ gives $2\delta\simeq2\kappa$, so the limit falls by a fraction of about $\kappa$.

### 5. Silicon-doped GaAs at 1100 K

At 1100 K, $kT=0.0948$ eV. Rough band parameters are a gap of 1.0 eV, density-of-states masses of 0.067, 0.56 and 0.85 electron masses for Γ, L and X, L and X offsets of 0.25 and 0.50 eV, and a hole mass of 0.53. They give $N_c=9.045\times10^{18}$ and $n_i=1.27\times10^{17}$ cm⁻³. The L valleys hold 58% of the electrons and Γ holds 34%, so keeping Γ alone would lower $n_0$ by a factor of three. For the same reason $n_0$ is sensitive to the rough L offset: lowering it by 0.05 eV raises $n_0$ by 41%, and raising it by 0.05 eV lowers $n_0$ by 24%. The digits below describe the model, not the material.

At the reference $\mu_{\rm As}=0$, choose $e_D=1.00$ and $e_A=0.90$ eV, so that $E^*=(0.90-1.00)/2=-0.05$ eV. Then

$$n_0=9.045\times10^{18}\,e^{-0.0500/0.09479}=5.34\times10^{18}\ \text{cm}^{-3}=5.34\times10^{24}\ \text{m}^{-3}.$$

Equation (3) gives:

| $N$ (cm⁻³) | $n$ (cm⁻³) | $n/n_0$ | $A/D$ |
|---|---|---|---|
| $10^{18}$ | $9.55\times10^{17}$ | 0.179 | 0.032 |
| $10^{19}$ | $3.65\times10^{18}$ | 0.683 | 0.466 |
| $10^{20}$ | $5.07\times10^{18}$ | 0.951 | 0.903 |

In the middle row, $0.683^2=0.466$ is the site ratio, so $D=10^{19}/1.466=6.82\times10^{18}$ and $A=3.18\times10^{18}$ cm⁻³. Their difference, $3.64\times10^{18}$ cm⁻³, agrees with $n$ to rounding, since holes are few. The last tenfold increase in silicon raises $n$ by only 39%. For the last row, (4) predicts $n/n_0\simeq1-5.33/100=0.947$, close to the full 0.951.

The square law was also tested without assuming mass action, by a sum over all possible numbers of acceptors, and up to 79 holes, in a volume containing 2000 electrons at density $n_0$. Each term was weighted by its number of site arrangements, its formation energies and the Boltzmann statistics of its carriers. For $N/n_0=0.2$, 1, 5 and 20, the mean values gave an exponent of 2.001.

Cutting the As₂ pressure tenfold multiplies $n_0$ by $0.316=10^{-1/2}$. Lowering $\mu_{\rm As}$ by 0.5 eV, an illustrative shift that corresponds to an As₂ pressure lower by a factor of about $4\times10^4$, takes $n_0$ below $n_i$. The limit is then p-type, with $n=2.7\times10^{16}$ and $p=5.9\times10^{17}$ cm⁻³.

**Carrier statistics and band shape.** Fermi statistics lower the saturation density to $5.00\times10^{18}$ cm⁻³, 6% below $n_0$, and the local exponent (5) there is 2.11. Nonparabolicity of the Γ valley, in a Kane model with coefficient 0.87 eV⁻¹, raises this by 11% to $5.55\times10^{18}$ cm⁻³. The two corrections have opposite signs and together leave the density 4% above $n_0$ when the L and X valleys are kept parabolic. That closeness depends on keeping them parabolic: the L valleys hold most of the electrons, and rough coefficients of 0.46 and 0.2 eV⁻¹ for L and X raise the density to $6.1\times10^{18}$ cm⁻³, 14% above $n_0$. The Γ mass used is the low-temperature one; it is about 0.063 at 300 K, and the narrower gap at the anneal lowers it further. A mass of 0.055 electron masses, for example, with Fermi statistics and a Kane coefficient of 0.89 eV⁻¹, gives $5.03\times10^{18}$ cm⁻³. This is 6% below the $n_0$ quoted above, but 3% above the $n_0$ recomputed with the same mass: the drop comes from the smaller density of states of the Γ valley. A mass of 0.047, which a k·p estimate gives if the whole thermal shrinkage of the gap acts on the mass, would give $4.7\times10^{18}$ cm⁻³, 12% below the $n_0$ quoted above.

**Coulomb interactions.** In Debye–Hückel theory, screening lowers the energy of each ion by an amount proportional to its charge squared. The shift is the same for $\mathrm{Si_{Ga}^+}$ and $\mathrm{Si_{As}^-}$ and cancels in (1), but a shift of the electron energy remains. With a relative permittivity of 12.9 and electrons at density $n_0$ as the only screening charge, the Debye length is 3.6 nm and the shift 16 meV, which would raise $n$ at given $E_F$ by roughly 18%. If the ions also screen, at $N=10^{20}$ cm⁻³ the length falls to 0.8 nm. The theory needs a screening length well above 1.2 nm, the distance at which the Coulomb energy of two unit charges equals $kT$. For electrons it must also be well above the thermal wavelength $\hbar/\sqrt{mkT}$, which is 3.5 nm in the Γ valley, so that condition is not met there. The estimate with electrons alone is therefore rough, and the case with ions is outside the theory's range. The limit $N\to\infty$ is a property of the ideal model.

**Bound carriers.** For donor states formed from the Γ valley, full ionization is consistent at $n_0$: the donor radius is 10 nm, and a Coulomb well screened over 3.6 nm has no bound state for that radius. Donor states formed from the L and X valleys are not examined here. For a rough acceptor level 0.035 eV above the valence edge, the neutral-to-charged acceptor ratio is $3\times10^{-4}$ when the Fermi level is at $E^*=-0.05$ eV. In the p-type example above it is 0.05.

**Defect association.** A point-charge estimate gives a pair binding energy of 0.46 eV. At $N=10^{20}$ cm⁻³ this puts 40% of the silicon in pairs, yet lowers $n$ by only 3%, to $4.92\times10^{18}$ cm⁻³. The pair share is probably too high, because screening by the other charges is ignored: a Coulomb energy screened over about 0.8 nm would be near 0.35 eV and would put roughly 20% of the silicon in pairs. For vacancy complexes with an assumed $\kappa=0.1$, (6) gives $n/n_0=0.92$.

**Quenching.** If cooling is fast enough to freeze the site occupations, the net donor density $D-A=n-p$ is preserved. At saturation it is $n_0-n_i^2/n_0=5.33\times10^{18}$ cm⁻³, and this is the room-temperature electron density if no electrons are trapped. Starting from the Fermi–Dirac value instead, the Fermi level at 300 K lies 0.16 eV above the conduction edge, counting a parabolic Γ valley alone; nonparabolicity with a coefficient of 0.61 eV⁻¹ lowers this to 0.14 eV, or 0.15 eV with the 300 K mass of 0.063. Equation (2) should therefore not be applied with room-temperature quantities: the sites record the anneal.

**Comparison with real material.** Electron densities in heavily silicon-doped GaAs typically level off at several $10^{18}$ cm⁻³, as a rough figure. The example lies in that range because $E^*$ was chosen to put it there, so the agreement is not a prediction. An error of $+0.1$ eV in $E^*$ multiplies $n_0$ by 2.9, and the Fermi–Dirac saturation density by 2.7. Either factor is larger than the corrections sized above for carrier statistics, band shape, electron screening, pairs, and vacancy complexes with $\kappa=0.1$. A silicon content of $10^{20}$ cm⁻³ is high, and precipitation may stop the increase before the asymptote is reached. Real crystals also break the assumption that silicon occurs in only two forms. Vacancy complexes would lower the limit by 8% for $\kappa=0.1$, and by more if $\kappa$ is larger; its value is not determined here.

The numerical output below lists the main inputs and results.

## Numbers as computed

```
Anneal temperature: 1100 K, kT = 0.09479 eV
Rough gap at anneal: 1.00 eV; hole mass 0.53 m_e
Gamma valley: mass 0.067 m_e, offset 0.00 eV, share 0.338
L valley: mass 0.56 m_e, offset 0.25 eV, share 0.584
X valley: mass 0.85 m_e, offset 0.50 eV, share 0.078
Formation terms e_D, e_A: 1.00, 0.90 eV
E_star from conduction edge: -0.050 eV
Sites per sublattice: 2.218e+22 cm^-3
Effective Nc (all valleys): 9.045e+18 cm^-3
Nv: 6.798e+19 cm^-3; intrinsic density: 1.269e+17 cm^-3
Boltzmann saturation density n0: 5.337e+18 cm^-3 = 5.337e+24 m^-3
Frozen net donor density at saturation: 5.334e+18 cm^-3
Exponent from canonical counting: 2.0014
N = 1e+18 cm^-3: n = 9.549e+17 cm^-3, A/D = 0.0320, n/n0 = 0.1789
   D = 9.690e+17, A = 3.101e+16, Fermi-Dirac n = 9.532e+17 cm^-3
N = 1e+19 cm^-3: n = 3.645e+18 cm^-3, A/D = 0.4663, n/n0 = 0.6828
   D = 6.820e+18, A = 3.180e+18, Fermi-Dirac n = 3.524e+18 cm^-3
N = 1e+20 cm^-3: n = 5.073e+18 cm^-3, A/D = 0.9035, n/n0 = 0.9505
   D = 5.254e+19, A = 4.746e+19, Fermi-Dirac n = 4.782e+18 cm^-3
At N = 100 n0: n/n0 = 0.9902
As2 pressure cut tenfold: n0 factor 0.3162
p-type case, mu_As shift -0.5 eV: n = 2.732e+16, p = 5.897e+17 cm^-3
Fermi-Dirac saturation density: 5.003e+18 cm^-3 (-6.3 % from n0)
Local exponent at saturation, Fermi-Dirac: 2.113
Gamma nonparabolicity alpha: 0.870 1/eV
Fermi-Dirac + nonparabolic saturation: 5.549e+18 cm^-3 (+10.9 % from parabolic)
Gamma valley alone, Boltzmann: 1.803e+18 cm^-3
Factor in n0 for +0.1 eV in E_star: 2.87
Debye length, electrons at n0: 3.56 nm, shift 15.7 meV
Debye length with ions, N = 1e20 cm^-3: 0.80 nm, shift 69.6 meV
Gamma donor Bohr radius: 10.19 nm; bound state at n0: False
Neutral-to-charged acceptor ratio at E_star: 2.57e-04
Point-charge pair binding: 0.456 eV
With pairs, N = 1e20 cm^-3: n = 4.918e+18 cm^-3, Si in pairs 0.399
Vacancy complexes, kappa = 0.1: limiting n/n0 = 0.9191
Fermi level after quench to 300 K (Gamma only): +0.156 eV
```
